# Position and momentum Shannon entropies of the hydrogenic 1s state: a numerical check

```python
# Shannon entropies of the hydrogenic 1s state (atomic units, natural logs).
# psi(r) = sqrt(Z^3/pi) exp(-Z r);  phi(p) = unitary 3D Fourier transform of psi.
# S_r = -int |psi|^2 ln|psi|^2 d^3r,  S_p = -int |phi|^2 ln|phi|^2 d^3p.
# Under test: phi = 2 sqrt2 Z^(5/2)/(pi (p^2+Z^2)^2),
#   S_r = 3 + ln pi - 3 ln Z,  S_p = ln(32 pi^2) - 10/3 + 3 ln Z,
#   S_r + S_p - 3(1+ln pi) = 5 ln2 - 10/3 > 0,  L = <ln(1+p^2/Z^2)> = 2 ln2 - 5/6.
# W(q) = f(q)-f(s)+ln||psi||_s-ln||phi||_q, 1/s+1/q=1, f(x)=(3/2x) ln(2 pi/x),
# is the slack of the Babenko-Beckner inequality; W'(2) = excess/4.
import warnings
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.special import xlogy
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants, m_e, m_p, angstrom
warnings.simplefilter("ignore")
pi, ln = np.pi, np.log
mp.mp.dps = 30

Sr_formula = lambda Z: 3 + ln(pi) - 3*ln(Z)
Sp_formula = lambda Z: ln(32*pi**2) - 10/3 + 3*ln(Z)
sum_formula = ln(32*pi**3) - 1/3
bound = 3*(1 + ln(pi))
excess_formula = 5*ln(2) - 10/3
L_formula = 2*ln(2) - 5/6

# symbolic: eigenvalue equation and trigonometric identity (cos 2k theta = T_2k(c))
r_, Z_, c_ = sp.symbols("r Z c", positive=True)
psi_ = sp.exp(-Z_*r_)
assert sp.simplify(-sp.diff(r_*psi_, r_, 2)/(2*r_) - Z_*psi_/r_ + Z_**2*psi_/2) == 0
T = sp.chebyshevt
assert sp.expand(32*(1-c_**2)*c_**4 - (2 + T(2, c_) - 2*T(4, c_) - T(6, c_))) == 0
# angular integral of the plane wave
for y in (0.3, 2.0, 7.5):
    assert abs(mp.quad(lambda x: mp.exp(-1j*y*x), [-1, 0, 1]) - 2*mp.sin(y)/y) < 1e-14

# Fourier coefficients of ln cos(theta); u = pi/2 - theta
for k in range(0, 5):
    val = mp.quad(lambda u: mp.cos(k*(mp.pi-2*u))*mp.log(mp.sin(u)), [0, 0.5, mp.pi/2])
    ref = -mp.pi/2*mp.log(2) if k == 0 else mp.pi/4*(-1)**(k+1)/k
    assert abs(val - ref) < 1e-15
theta_int = mp.quad(lambda u: mp.cos(u)**2*mp.sin(u)**4*mp.log(mp.sin(u)), [0, mp.pi/2])
assert abs(theta_int - mp.pi/32*(mp.mpf(5)/12 - mp.log(2))) < 1e-15
L_quad = 32/mp.pi*mp.quad(lambda t: t*t*mp.log(1+t*t)/(1+t*t)**4, [0, 1, 10, mp.inf])
assert abs(L_quad - L_formula) < 1e-13
assert abs(L_quad + 64/mp.pi*theta_int) < 1e-13
assert abs(mp.digamma(4) - mp.digamma(2.5) - L_formula) < 1e-13
ln2_int = mp.quad(lambda x: 1/(1-x*x), [-mp.mpf(1)/3, mp.mpf(1)/3])
assert abs(ln2_int - mp.log(2)) < 1e-20 and ln2_int > mp.mpf(2)/3

def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b-a)*(x+1)/2, w*(b-a)/2

def momentum_grid(theta_max, n):
    th, w = gauss(0, theta_max, n)
    p = np.tan(th)
    return p, 4*pi*p*p*(1+p*p)*w

class State:
    """s-state given only by psi(r); phi comes from a numerical sine transform."""
    def __init__(self, psi, rmax):
        self.r, w = gauss(0, rmax, 200)
        self.wr = 4*pi*self.r**2*w
        self.psi = psi(self.r)
        self.p, self.wp = momentum_grid(pi/2, 160)
        self.phi = np.array([np.sqrt(2/pi)/p*quad(lambda x: x*psi(x), 0, rmax,
                             weight="sin", wvar=p, epsabs=1e-13, epsrel=1e-11,
                             limit=300)[0] for p in self.p])
        rho, gam = self.psi**2, self.phi**2
        assert abs(self.wr@rho - 1) < 1e-9 and abs(self.wp@gam - 1) < 1e-8
        self.Sr, self.Sp = -self.wr@xlogy(rho, rho), -self.wp@xlogy(gam, gam)
    def W(self, q):
        s = q/(q-1)
        f = lambda x: 1.5/x*ln(2*pi/x)
        return (f(q) - f(s) + ln(self.wr@abs(self.psi)**s)/s
                - ln(self.wp@abs(self.phi)**q)/q)

def one_s(inv_len):
    return State(lambda x: np.sqrt(inv_len**3/pi)*np.exp(-inv_len*x), 45/inv_len)

ions = {}
for name, Z in (("H", 1), ("He+", 2), ("Li2+", 3)):
    st = ions[name] = one_s(Z)
    m = st.p < 30
    assert np.allclose(st.phi[m], 2*np.sqrt(2)*Z**2.5/(pi*(st.p[m]**2+Z*Z)**2),
                       rtol=1e-7, atol=0)
    assert abs(st.Sr - Sr_formula(Z)) < 1e-8 and abs(st.Sp - Sp_formula(Z)) < 1e-8
    assert abs(st.Sr + st.Sp - sum_formula) < 2e-8
    assert abs(st.Sr + st.Sp - bound - excess_formula) < 2e-8
    assert abs(st.wr@(st.r*st.psi**2) - 1.5/Z) < 1e-9
    r2, p2 = st.wr@(st.r*st.psi)**2, st.wp@(st.p*st.phi)**2
    assert abs(r2 - 3/Z**2) < 1e-9 and abs(p2 - Z**2) < 1e-7
    st.r2, st.p2 = r2, p2
    st.cap_r, st.cap_p = 1.5*ln(2*pi*np.e*r2/3), 1.5*ln(2*pi*np.e*p2/3)
    assert st.Sr < st.cap_r and st.Sp < st.cap_p
    assert abs(st.cap_r + st.cap_p - 3*ln(2*pi*np.e/np.sqrt(3))) < 1e-7

# finite-difference radial problem, no analytic wavefunction; error of order (Z h)^2
def fd_entropies(Z, h=0.002, rmax=30.0):
    r = h*np.arange(1, int(rmax/h))
    e, v = eigh_tridiagonal(1/h**2 - Z/r, np.full(len(r)-1, -0.5/h**2),
                            select="i", select_range=(0, 0))
    u = v[:, 0]/np.sqrt(h)
    rho = u*u/(4*pi*r*r)
    p, wp = momentum_grid(np.arctan(80.0), 120)
    gam = (np.sqrt(2/pi)/(p*np.sqrt(4*pi))*h*(np.sin(np.outer(p, r))@u))**2
    return e[0], -h*np.sum(4*pi*r*r*xlogy(rho, rho)), -wp@xlogy(gam, gam)
fd = {Z: fd_entropies(Z) for Z in (1, 2)}
for Z, (e, a, b) in fd.items():
    assert abs(e + Z*Z/2) < 1e-4
    assert abs(a - Sr_formula(Z)) < 2e-4 and abs(b - Sp_formula(Z)) < 2e-4

# Gaussians attain the bound, the second-moment ceiling, and W = 0
for al in (0.5, 2.0):
    g = State(lambda x: (2*al/pi)**0.75*np.exp(-al*x*x), 10.0)
    assert abs(g.Sr + g.Sp - bound) < 1e-7
    assert abs(g.Sr - 1.5*ln(2*pi*np.e*(g.wr@(g.r*g.psi)**2)/3)) < 1e-8
    assert all(abs(g.W(q)) < 1e-7 for q in (2.5, 3, 8))
gauss_sum = g.Sr + g.Sp

H = ions["H"]
assert all(H.W(q) > 1e-3 for q in (2.5, 3, 4, 8, 20))
d = 1e-3   # central difference, error of order d^2
slope = (H.W(2+d) - H.W(2-d))/(2*d)
assert abs(slope - excess_formula/4) < 1e-6

# change of length unit and reduced mass
a0 = physical_constants["Bohr radius"][0]/angstrom
HA = one_s(1/a0)
assert abs(HA.Sr - H.Sr - 3*ln(a0)) < 2e-8 and abs(HA.Sp - H.Sp + 3*ln(a0)) < 2e-8
mu = m_p/(m_p + m_e)
Hm = one_s(mu)
assert abs(Hm.Sr - H.Sr + 3*ln(mu)) < 2e-8 and abs(Hm.Sr + Hm.Sp - sum_formula) < 2e-8

tot = H.Sr + H.Sp
out = lambda label, v, unit="", n=6: print(f"{label} = {float(v):.{n}f} {unit}".rstrip())
out("ln pi", ln(pi)); out("ln 2", ln2_int); out("ln 2 - 2/3", ln2_int - mp.mpf(2)/3)
out("ln(pi^2/8)", ln(pi**2/8))
out("int sin^2 cos^4 ln cos", theta_int)
out("L = <ln(1+t^2)>", L_quad); out("4L", 4*L_quad)
for (name, st), Z in zip(ions.items(), (1, 2, 3)):
    print(f"{name} Z={Z}: 3lnZ={3*ln(Z):.6f} S_r={st.Sr:.6f} S_p={st.Sp:.6f} "
          f"sum={st.Sr+st.Sp:.6f} nat")
    print(f"{name}: exp S_r={np.exp(st.Sr):.4f} bohr^3, "
          f"exp S_p={np.exp(st.Sp):.4f} (hbar/bohr)^3")
for Z, (e, a, b) in fd.items():
    print(f"finite diff Z={Z}: E={e:.4f} hartree S_r={a:.4f} S_p={b:.4f} nat")
out("bound 3(1+ln pi)", bound, "nat"); out("Gaussian sum (quadrature)", gauss_sum, "nat")
out("excess over bound", tot - bound, "nat")
out("excess / bound", 100*(tot - bound)/bound, "%", 2)
out("sum", tot/ln(2), "bit", 4); out("bound", bound/ln(2), "bit", 4)
out("excess", (tot - bound)/ln(2), "bit", 4)
out("exp(sum)", np.exp(tot), "hbar^3", 2); out("exp(bound)", np.exp(bound), "hbar^3", 2)
out("ratio exp(excess)", np.exp(tot - bound), "", 4)
out("W'(2) finite difference", slope); out("excess/4", (tot - bound)/4)
out("W(3) for 1s", H.W(3)); out("W(8) for 1s", H.W(8))
out("H <r^2>", H.r2, "bohr^2", 4); out("H <p^2>", H.p2, "(hbar/bohr)^2", 4)
out("H ceiling S_r", H.cap_r, "nat"); out("H ceiling S_p", H.cap_p, "nat")
out("ceiling of sum", H.cap_r + H.cap_p, "nat")
out("bohr", a0, "angstrom"); out("3 ln(bohr/angstrom)", 3*ln(a0))
print(f"H in angstrom units: S_r={HA.Sr:.6f} S_p={HA.Sp:.6f} sum={HA.Sr+HA.Sp:.6f} nat")
out("mu/m_e for H", mu); out("-3 ln(mu/m_e)", -3*ln(mu))
print(f"H reduced mass: S_r={Hm.Sr:.6f} S_p={Hm.Sp:.6f} sum={Hm.Sr+Hm.Sp:.6f} nat")
print("checks complete")
```

Output:

```
ln pi = 1.144730
ln 2 = 0.693147
ln 2 - 2/3 = 0.026481
ln(pi^2/8) = 0.210018
int sin^2 cos^4 ln cos = -0.027143
L = <ln(1+t^2)> = 0.552961
4L = 2.211844
H Z=1: 3lnZ=0.000000 S_r=4.144730 S_p=2.421862 sum=6.566592 nat
H: exp S_r=63.1006 bohr^3, exp S_p=11.2668 (hbar/bohr)^3
He+ Z=2: 3lnZ=2.079442 S_r=2.065288 S_p=4.501304 sum=6.566592 nat
He+: exp S_r=7.8876 bohr^3, exp S_p=90.1346 (hbar/bohr)^3
Li2+ Z=3: 3lnZ=3.295837 S_r=0.848893 S_p=5.717699 sum=6.566592 nat
Li2+: exp S_r=2.3371 bohr^3, exp S_p=304.2042 (hbar/bohr)^3
finite diff Z=1: E=-0.5000 hartree S_r=4.1447 S_p=2.4219 nat
finite diff Z=2: E=-2.0000 hartree S_r=2.0653 S_p=4.5013 nat
bound 3(1+ln pi) = 6.434190 nat
Gaussian sum (quadrature) = 6.434190 nat
excess over bound = 0.132403 nat
excess / bound = 2.06 %
sum = 9.4736 bit
bound = 9.2826 bit
excess = 0.1910 bit
exp(sum) = 710.94 hbar^3
exp(bound) = 622.78 hbar^3
ratio exp(excess) = 1.1416
W'(2) finite difference = 0.033101
excess/4 = 0.033101
W(3) for 1s = 0.013935
W(8) for 1s = 0.010954
H <r^2> = 3.0000 bohr^2
H <p^2> = 1.0000 (hbar/bohr)^2
H ceiling S_r = 4.256816 nat
H ceiling S_p = 2.608897 nat
ceiling of sum = 6.865713 nat
bohr = 0.529177 angstrom
3 ln(bohr/angstrom) = -1.909296
H in angstrom units: S_r=2.235434 S_p=4.331158 sum=6.566592 nat
mu/m_e for H = 0.999456
-3 ln(mu/m_e) = 0.001633
H reduced mass: S_r=4.146363 S_p=2.420229 sum=6.566592 nat
checks complete
```
